Dear colleague,

For electrons in a single Kane band whose scattering rate follows the density of states, the energy-resolved conductivity is proportional to the squared group velocity. This fixes the Seebeck coefficient and the Lorenz number once the gap, the temperature and the Fermi level are given. It also makes the conductivity function level off at high energy. I derive the result twice, first from the Boltzmann equation and then from a two-band Hamiltonian and a random walk, and apply it to a model of the L valleys of n-type PbTe at 300 and 700 K.

\section*{Conventions and result}

The elementary charge is $e>0$, so an electron carries $-e$. Energies $E$ and the Fermi level $E_F$ (the chemical potential at temperature $T$) are counted upwards from the conduction-band edge. I write
\begin{equation}
x=\frac{E}{k_BT},\qquad \eta=\frac{E_F}{k_BT},\qquad a=\frac{k_BT}{E_g},\qquad f=\frac{1}{e^{x-\eta}+1}.
\end{equation}
There are $N_v$ equivalent valleys, each taken as isotropic. The density of states $g(E)$, per energy and volume, includes both spins and all valleys. The two premises are
\begin{equation}
E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2k^2}{2m_0^*},\qquad \frac{1}{\tau(E)}=C\,g(E),
\label{premises}
\end{equation}
where $k$ is counted from the valley centre and $C$ does not depend on energy. All integrals needed belong to one family of generalized Fermi integrals,
\begin{equation}
{}^{j}F^{m}_{l}=\int_0^\infty x^j\,(x+ax^2)^m\,(1+2ax)^l\left(-\frac{\partial f}{\partial x}\right)dx .
\label{family}
\end{equation}
The energy-resolved conductivity is
\begin{equation}
\Sigma=\Sigma_0\,s(x),\qquad s(x)=\frac{x+ax^2}{(1+2ax)^2},\qquad \Sigma_0=\frac{2e^2k_BT}{3Cm_0^*},
\label{sigma}
\end{equation}
and the measurable quantities are
\begin{equation}
n=\frac{N_v(2m_0^*k_BT)^{3/2}}{3\pi^2\hbar^3}\;{}^{0}F^{3/2}_{0},\qquad \sigma=\Sigma_0\;{}^{0}F^{1}_{-2},
\label{n}
\end{equation}
\begin{equation}
S=-\frac{k_B}{e}\left(\frac{{}^{1}F^{1}_{-2}}{{}^{0}F^{1}_{-2}}-\eta\right),
\label{S}
\end{equation}
\begin{equation}
L=\frac{\kappa_e}{\sigma T}=\left(\frac{k_B}{e}\right)^2\left[\frac{{}^{2}F^{1}_{-2}}{{}^{0}F^{1}_{-2}}-\left(\frac{{}^{1}F^{1}_{-2}}{{}^{0}F^{1}_{-2}}\right)^2\right].
\label{L}
\end{equation}
Here $\kappa_e$ is the electronic thermal conductivity at zero electric current. The concentration is a single integral with a prefactor, while $S$ and $L$ contain ratios, from which $C$ and $m_0^*$ cancel. The mass at the Fermi level, defined as momentum over velocity, $\hbar k/v$, is
\begin{equation}
m^*(E_F)=m_0^*\left(1+\frac{2E_F}{E_g}\right).
\label{mass}
\end{equation}

\section*{First route: the Boltzmann equation}

\textbf{Velocity and density of states.} Differentiating the dispersion in (\ref{premises}) with respect to $k$ gives $(1+2E/E_g)\,dE/dk=\hbar^2k/m_0^*$. Hence
\begin{equation}
v=\frac{1}{\hbar}\frac{dE}{dk}=\frac{\hbar k}{m_0^*(1+2ax)},\qquad
v^2=\frac{2k_BT}{m_0^*}\,\frac{x+ax^2}{(1+2ax)^2}.
\label{v2}
\end{equation}
The first expression, taken at $E_F$, is the mass (\ref{mass}). Counting states in a spherical shell gives $g\,dE=N_vk^2dk/\pi^2$, or
\begin{equation}
g\,dE=\frac{N_v(2m_0^*k_BT)^{3/2}}{2\pi^2\hbar^3}\,(x+ax^2)^{1/2}(1+2ax)\,dx .
\end{equation}
I multiply by $f$ and integrate by parts. Since $(x+ax^2)^{1/2}(1+2ax)$ is the derivative of $\frac23(x+ax^2)^{3/2}$, and the boundary terms vanish, the concentration in (\ref{n}) follows.

\textbf{Distribution function.} Let a field $\mathcal E$ and gradients of $E_F$ and $T$ point along $z$, with a prime for $d/dz$. Write the occupancy as $f+f_1$, with $f$ the local Fermi function. For elastic scattering with equal probability into every state of the same energy, the collision term is $-f_1/\tau$, because $f_1$ is odd in velocity and the scattering-in term averages to zero. To first order in the drives the steady state obeys
\begin{equation}
v_z\frac{\partial f}{\partial z}-\frac{e\mathcal E}{\hbar}\frac{\partial f}{\partial k_z}=-\frac{f_1}{\tau}.
\end{equation}
The two derivatives are
\begin{equation}
\frac{\partial f}{\partial z}=\left(-\frac{\partial f}{\partial E}\right)\left[E_F'+\frac{E-E_F}{T}T'\right],\qquad
\frac{\partial f}{\partial k_z}=\hbar v_z\frac{\partial f}{\partial E}.
\label{gradf}
\end{equation}
With the effective field $\mathcal E^*=\mathcal E+E_F'/e$, which is what a voltmeter integrates, the solution is
\begin{equation}
f_1=-\tau v_z\left(-\frac{\partial f}{\partial E}\right)\left[e\mathcal E^*+\frac{E-E_F}{T}T'\right].
\end{equation}

\textbf{Electric current.} Over a shell of constant energy $v_z^2$ averages to $v^2/3$. The current density $J=-e\int g\,\overline{v_zf_1}\,dE$, with the bar for that average, becomes
\begin{equation}
J=\int\Sigma\left(-\frac{\partial f}{\partial E}\right)\left[\mathcal E^*+\frac{E-E_F}{eT}T'\right]dE,\qquad \Sigma=\frac{e^2}{3}\,g\,v^2\tau .
\label{J}
\end{equation}
The premise $\tau=1/(Cg)$ removes the density of states, so $\Sigma=e^2v^2/(3C)$. Inserting (\ref{v2}) gives (\ref{sigma}), and $T'=0$ gives $\sigma$ in (\ref{n}).

\textbf{Seebeck coefficient.} Let angle brackets denote the average with weight $s(x)(-\partial f/\partial x)$, so that $\langle x^j\rangle={}^{j}F^{1}_{-2}/{}^{0}F^{1}_{-2}$. Setting $J=0$ in (\ref{J}) gives
\begin{equation}
\mathcal E^*=-\frac{k_B}{e}\left(\langle x\rangle-\eta\right)T'.
\end{equation}
With the convention $\mathcal E^*=S\,T'$ this is (\ref{S}).

\textbf{Lorenz number.} The heat current is $J_Q=\int g\,(E-E_F)\,\overline{v_zf_1}\,dE$. With the open-circuit value of $\mathcal E^*$ it reads
\begin{equation}
J_Q=-\sigma T\left(\frac{k_B}{e}\right)^2\left[\langle(x-\eta)^2\rangle-\langle x-\eta\rangle^2\right]T'.
\end{equation}
The bracket is a variance, so the shift $\eta$ drops out and leaves $\langle x^2\rangle-\langle x\rangle^2$. Dividing $\kappa_e=-J_Q/T'$ by $\sigma T$ gives (\ref{L}).

\section*{Second route: two coupled bands and a random walk}

\textbf{Velocity without differentiating the dispersion.} Take a conduction and a valence band, each with two spin states, coupled linearly in $k$ by a speed $u$:
\begin{equation}
H=\begin{pmatrix}0&\hbar u\,\boldsymbol\sigma\cdot\mathbf k\\ \hbar u\,\boldsymbol\sigma\cdot\mathbf k&-E_g\end{pmatrix}.
\end{equation}
Here $\boldsymbol\sigma$ are the Pauli matrices. Because $(\boldsymbol\sigma\cdot\mathbf k)^2=k^2$, direct multiplication gives
\begin{equation}
H(H+E_g)=\hbar^2u^2k^2 .
\label{HH}
\end{equation}
Each eigenvalue therefore obeys $E(E+E_g)=\hbar^2u^2k^2$. This is the Kane dispersion with $m_0^*=E_g/(2u^2)$.

The velocity operator is $V_z=\hbar^{-1}\partial H/\partial k_z$. Put $K=H+E_g/2$, which measures energy from midgap. The matrices satisfy
\begin{equation}
KV_z+V_zK=2\hbar u^2k_z .
\label{anti}
\end{equation}
Between conduction states of eigenvalue $K=E+E_g/2$ the left side is $2(E+E_g/2)$ times the matrix element of $V_z$. Both spin states thus have velocity $\mathbf v=\hbar u^2\mathbf k/(E+E_g/2)$, and $\hbar k/v=(E+E_g/2)/u^2$ reproduces (\ref{mass}). Squaring and using (\ref{HH}),
\begin{equation}
v^2=u^2\left[1-\frac{1}{(1+2E/E_g)^2}\right].
\label{vu}
\end{equation}
In this form the saturation is visible at once, since the speed stays below $u$ and approaches it at high energy.

\textbf{Diffusion at fixed energy.} An electron flies at speed $v$ in a random direction for a time $t$ with probability density $e^{-t/\tau}/\tau$, then starts a new independent flight. One flight has mean squared displacement along $z$
\begin{equation}
\frac{v^2}{3}\int_0^\infty t^2\,\frac{e^{-t/\tau}}{\tau}\,dt=\frac{2v^2\tau^2}{3}.
\end{equation}
A long time $t$ contains $t/\tau$ flights on average. The squared displacement $2v^2\tau t/3$ equals $2Dt$, hence $D=v^2\tau/3$.

Let $\varepsilon$ be the total energy, kinetic plus band-edge energy. An occupancy that depends on $\varepsilon$ alone and not on position carries no flux, by detailed balance. To first order the electron flux per energy is therefore driven by the gradient of $f$ at fixed $\varepsilon$, and Fick's law for flat bands supplies its coefficient:
\begin{equation}
j(\varepsilon)=-g\,D\left.\frac{\partial f}{\partial z}\right|_{\varepsilon},\qquad gD=\frac{v^2}{3C}.
\label{fick}
\end{equation}

\textbf{Conductivity.} At uniform temperature the drive is the gradient $\bar\mu'$ of the electrochemical potential, and $\partial f/\partial z|_\varepsilon=(-\partial f/\partial E)\,\bar\mu'$. The current $J=-e\int j\,d\varepsilon$ divided by the effective field $\bar\mu'/e$ gives $\sigma=\int e^2gD\,(-\partial f/\partial E)\,dE$. So $\Sigma=e^2v^2/(3C)$, and with (\ref{vu}) and $u^2=E_g/(2m_0^*)$
\begin{equation}
\Sigma=\frac{e^2u^2}{3C}\left[1-\frac{1}{(1+2ax)^2}\right]=\frac{\Sigma_0}{4a}\left[1-\frac{1}{(1+2ax)^2}\right].
\label{plateau}
\end{equation}
Since $(1+2ax)^2-1=4a(x+ax^2)$, this is (\ref{sigma}).

\textbf{Seebeck coefficient from Peltier heat.} Still at uniform temperature, each electron in the current carries on average the heat $k_BT(\langle x\rangle-\eta)$. The Peltier coefficient, heat current over electric current, is $\Pi=-k_BT(\langle x\rangle-\eta)/e$. The Kelvin relation $S=\Pi/T$, valid here without a magnetic field, gives (\ref{S}).

\textbf{Lorenz number from a balance of fluxes.} Let $p(x)$ be the normalized weight $s(x)(-\partial f/\partial x)$. With a temperature gradient present, (\ref{fick}) gives the flux per unit $x$
\begin{equation}
j_x=-\frac{\sigma}{e^2}\,p(x)\left[\bar\mu'+k_B(x-\eta)T'\right].
\end{equation}
Zero net flux requires $\bar\mu'=-k_B(\langle x\rangle-\eta)T'$, which leaves $j_x=-(\sigma k_B/e^2)\,p(x)\,(x-\langle x\rangle)\,T'$. Electrons above the mean energy flow towards the cold side and those below it flow back. Multiplying by $k_BT(x-\eta)$ and integrating gives the heat flux $-\sigma T(k_B/e)^2\left(\langle x^2\rangle-\langle x\rangle^2\right)T'$, which is (\ref{L}).

\textbf{Concentration.} The number of states below $E$ per volume is $N_vk^3/(3\pi^2)$. A Fermi function is a superposition of filled steps ending at $E$, with weight $-\partial f/\partial E$. Averaging the number of states with this weight, and using $k^2=2m_0^*k_BT(x+ax^2)/\hbar^2$, gives $n$ in (\ref{n}).

\section*{What each route assumes}

Both routes use equivalent isotropic valleys, a rate $C\,g(E)$ with constant $C$, elastic scattering that randomizes the direction of motion, a local Fermi function, and linear response. Both leave out the current carried by holes.

The first route takes the dispersion as given and needs no Hamiltonian. It assumes that the semiclassical Boltzmann equation holds.

The second route assumes the linear coupling of two bands and derives the dispersion from it. It replaces the Boltzmann equation by independent flights, Fick's law and detailed balance, and it uses the Kelvin relation to obtain $S$ from the Peltier heat. The eigenvectors of $H$ change with $k$, so a constant $C$ is here the further assumption that their overlaps do not alter the rate.

\section*{Limits you can use}

Differentiating (\ref{sigma}) gives
\begin{equation}
\frac{ds}{dx}=\frac{1}{(1+2ax)^3},\qquad \frac{1}{s}\frac{ds}{dx}=\frac{1}{x(1+ax)(1+2ax)} .
\label{slope}
\end{equation}
The function rises at every energy. The weight $-\partial f/\partial x$ is symmetric about $\eta$, so a rising $s$ puts $\langle x\rangle$ above $\eta$, and $S$ is negative.

For $\eta\to\infty$ at fixed $a$, the Sommerfeld expansion with (\ref{slope}) gives the leading terms
\begin{equation}
S\to-\frac{\pi^2}{3}\frac{k_B}{e}\,\frac{1}{\eta(1+a\eta)(1+2a\eta)},\qquad L\to\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2 .
\label{deg}
\end{equation}

In the linear-band limit, $ax\to\infty$, (\ref{plateau}) saturates at $\Sigma_0/(4a)=e^2E_g/(6Cm_0^*)$. If $a\to\infty$ at fixed $\eta$, the weight is $-\partial f/\partial x$ alone, and
\begin{equation}
\langle x\rangle\to(1+e^{-\eta})\ln(1+e^{\eta}).
\label{lin}
\end{equation}

\section*{The PbTe model at two temperatures}

The face-centred cubic lattice of rock salt has eight L points on the zone surface. They are equivalent in pairs, so $N_v=4$. For $E_g$ I take the compiled low-temperature gap of PbTe, 0.19 eV (arXiv:2302.06325), and hold it at both temperatures as a model assumption. I also assume a band-edge mass $m_0^*=0.1\,m_e$ per valley, with $m_e$ the free-electron mass, and a Fermi level $E_F=0.1$ eV at both temperatures.

The mass at the Fermi level is then 2.05 times $m_0^*$, and $\Sigma(E_F)$ has reached a fraction 0.763 of its plateau. Neither number depends on temperature in this model. The integrals give the following values, where $S_{\rm par}$ is the parabolic result, $a=0$, at the same $\eta$.

\begin{center}
\begin{tabular}{lcc}
\hline
Temperature (K) & 300 & 700\\
\hline
$a$ & 0.136 & 0.317\\
$\eta$ & 3.87 & 1.66\\
$n$ ($10^{19}\,\mathrm{cm^{-3}}$) & 4.33 & 8.32\\
$S$ ($\mu\mathrm{V/K}$) & $-33.3$ & $-72.1$\\
$S_{\rm par}$ ($\mu\mathrm{V/K}$) & $-70.2$ & $-124$\\
$L$ ($10^{-8}\,\mathrm{V^2/K^2}$) & 1.92 & 1.43\\
\hline
\end{tabular}
\end{center}

At equal $\eta$ the Kane band gives the smaller $|S|$. The ratio $s(x)/x=(1+ax)/(1+2ax)^2$ falls with $x$, which shifts the weight to lower energies and reduces $\langle x\rangle$.

The two columns share a Fermi level, so they describe different concentrations. For a sample of fixed $n$, first solve (\ref{n}) for $\eta$ at each temperature. The solution is unique because raising $\eta$ raises the occupancy of every state. Then insert that $\eta$ into (\ref{S}) and (\ref{L}).

With kind regards